**Conduction-band offset from the level spacing of a parabolic well**

The program tests the relation ħω = (2ħ/L)√(2Q_cΔE_g/m) and its inversion for Q_c, the conduction-band share of the gap step ΔE_g, in a well of full width L and effective mass m. It asserts that a finite-difference solution of the truncated well reproduces the lowest spacings, and that root finding on this solution recovers Q_c and its power-law dependence on all four inputs. Random sampling tests the propagated error for independent and correlated width and mass errors. For the example, the output gives Q_c = 0.646 with an error of 0.043, of which the width contributes 0.039 and the mass 0.019 before they are combined in quadrature. First-order estimates for mass grading, band nonparabolicity, gap bowing and residual charge are each asserted to agree with a numerical spectrum within 15% of the estimated shift. Correcting for mass grading and nonparabolicity raises Q_c to 0.677. A 10% quartic share in the gap profile would bias the inferred Q_c by −0.052, more than the combined width and mass error.

## Check in Python

```python
"""
Result under test: a parabolic quantum well of full width L, whose band gap
rises by dEg from centre to edge, has electron level spacing
    hbar w = (2 hbar / L) sqrt(2 Qc dEg / m),
so that Qc = m L^2 (hbar w)^2 / (8 hbar^2 dEg), with relative variance
    4 (sL/L)^2 + (sm/m)^2 + 4 r (sL/L)(sm/m).
Qc: conduction-band share of the gap step; m: effective mass;
sL, sm: standard errors of L and m; r: their correlation.
The solver works in atomic units; the closed formulas are evaluated in SI.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq

NM = 1e-9 / const.physical_constants["Bohr radius"][0]
EV = 1.0 / const.physical_constants["Hartree energy in eV"][0]

# Rough typical GaAs/AlGaAs parameters; the spacing is posed exercise data.
width, width_err = 50.0, 1.5          # nm
mass, mass_err = 0.067, 0.002         # electron masses
gap_step, spacing = 0.37, 0.0295      # eV
al_edge, mass_slope = 0.30, 0.083     # Al fraction; mass per unit fraction
nonparabolicity = 0.6                 # 1/eV
quartic_share = 0.10                  # share of gap step quartic in z
sheet_density = 1e10                  # cm^-2
permittivity = 13.0                   # relative
field = 0.01                          # MV/cm


def infer_offset(e_ev, gap_ev, width_nm, m_rel):
    """Closed inversion formula, in SI units."""
    energy, gap = e_ev * const.e, gap_ev * const.e
    return (m_rel * const.m_e * (width_nm * 1e-9)**2 * energy**2
            / (8 * const.hbar**2 * gap))


def formula_spacing(q, gap_ev, width_nm, m_rel):
    """Closed spacing formula, SI inside, result in eV."""
    root = np.sqrt(2 * q * gap_ev * const.e / (m_rel * const.m_e))
    return 2 * const.hbar / (width_nm * 1e-9) * root / const.e


def solve(grid, potential, inverse_mass, count=2):
    """Lowest levels of p (1/2m) p + V by conservative finite differences."""
    h = grid[1] - grid[0]
    midpoints = np.append(grid - h / 2, grid[-1] + h / 2)
    weight = inverse_mass(midpoints) / (2 * h**2)
    return eigvalsh_tridiagonal(weight[:-1] + weight[1:] + potential,
                                -weight[1:-1], select="i",
                                select_range=(0, count - 1))


def make_grid(half_box_nm=60.0, step_nm=0.05):
    points = int(round(2 * half_box_nm / step_nm)) + 1
    return np.linspace(-half_box_nm, half_box_nm, points) * NM


def well_levels(q, gap_ev, width_nm, m_rel, grid, count=2):
    """Levels in eV of the parabola cut off at the well edge."""
    u2 = (2 * grid / (width_nm * NM))**2
    potential = q * gap_ev * EV * np.minimum(u2, 1.0)
    return solve(grid, potential,
                 lambda z: np.full_like(z, 1 / m_rel), count) / EV


grid = make_grid()
offset = infer_offset(spacing, gap_step, width, mass)
edge_energy = offset * gap_step

# The spectrum from the Schrodinger equation against the closed formula.
levels = well_levels(offset, gap_step, width, mass, grid, 8)
gaps = np.diff(levels)
predicted = formula_spacing(offset, gap_step, width, mass)
assert abs(gaps[0] / predicted - 1) < 1e-4
assert abs(gaps[1] / predicted - 1) < 2e-4
coarse = np.diff(well_levels(offset, gap_step, width, mass,
                             make_grid(step_nm=0.1)))[0]
large_box = np.diff(well_levels(offset, gap_step, width, mass,
                                make_grid(half_box_nm=80.0)))[0]
mesh_shift, box_shift = gaps[0] - coarse, large_box - gaps[0]
assert abs(mesh_shift) < 1e-5 and abs(box_shift) < 1e-7


def numerical_offset(e_ev, gap_ev, width_nm, m_rel):
    """Find Qc by matching the numerical spectrum, without the formula."""
    return brentq(lambda q: np.diff(well_levels(
        q, gap_ev, width_nm, m_rel, grid))[0] - e_ev, 0.3, 1.0, xtol=1e-11)


data = np.array([spacing, gap_step, width, mass])
offset_numerical = numerical_offset(*data)
assert abs(offset_numerical / offset - 1) < 1e-4
exponents = []
for index in range(4):
    up, down = data.copy(), data.copy()
    up[index] *= 1.01
    down[index] *= 0.99
    exponents.append(np.log(numerical_offset(*up) / numerical_offset(*down))
                     / np.log(1.01 / 0.99))
assert np.allclose(exponents, [2, -1, 2, 1], atol=1e-3)

# Error propagation against random sampling, with and without correlation.
rel_width, rel_mass = width_err / width, mass_err / mass
rng = np.random.default_rng(12345)
normal_a, normal_b = rng.standard_normal((2, 400000))
errors, sampled = {}, {}
for corr in (0.0, 0.5, -0.5):
    errors[corr] = offset * np.sqrt(4 * rel_width**2 + rel_mass**2
                                    + 4 * corr * rel_width * rel_mass)
    widths = width + width_err * normal_a
    masses = mass + mass_err * (corr * normal_a
                                + np.sqrt(1 - corr**2) * normal_b)
    sampled[corr] = np.std(infer_offset(spacing, gap_step, widths, masses))
    # Sampling noise and second-order terms are each about 0.1% or less.
    assert abs(sampled[corr] / errors[corr] - 1) < 0.01
width_part, mass_part = 2 * rel_width * offset, rel_mass * offset
needed_width = width * 0.01 / (2 * offset)
actual_change = infer_offset(spacing, gap_step,
                             width + needed_width, mass) - offset
assert abs(actual_change / 0.01 - 1) < 0.01

# Neglected effects: relative change of the lowest spacing.
omega = spacing * EV
length = 1 / np.sqrt(mass * omega)
ratio2 = (length / (width * NM))**2
u2 = (2 * grid / (width * NM))**2
depth = edge_energy * EV
parabola = depth * u2
cut_parabola = depth * np.minimum(u2, 1.0)


def constant_mass(z):
    return np.full_like(z, 1 / mass)


def graded_mass(z):
    fraction = al_edge * np.minimum((2 * z / (width * NM))**2, 1.0)
    return 1 / (mass + mass_slope * fraction)


def lowest_gap(potential, inverse_mass=constant_mass):
    return np.diff(solve(grid, potential, inverse_mass))[0]


base = lowest_gap(cut_parabola)
cut_change = base / lowest_gap(parabola) - 1
field_term = field * 1e8 * 1e-9 * EV / NM * grid
field_change = lowest_gap(cut_parabola + field_term) / base - 1
assert abs(cut_change) < 1e-4 and abs(field_change) < 1e-4

numerical, first_order = {}, {}
numerical["mass grading"] = lowest_gap(cut_parabola, graded_mass) / base - 1
first_order["mass grading"] = -2 * (mass_slope * al_edge / mass) * ratio2

# In momentum space the parabola is a second derivative and the band is local.
momentum = np.linspace(-9, 9, 2401) / length
alpha = nonparabolicity / EV
kinetic = momentum**2 / (2 * mass)
band = (np.sqrt(1 + 4 * alpha * kinetic) - 1) / (2 * alpha)
curvature = 8 * depth / (width * NM)**2


def momentum_gap(dispersion):
    return np.diff(solve(momentum, dispersion,
                         lambda p: np.full_like(p, curvature)))[0]


numerical["nonparabolic band"] = momentum_gap(band) / momentum_gap(kinetic) - 1
first_order["nonparabolic band"] = -0.75 * alpha * omega

inside = np.minimum(u2, 1.0)
bowed = depth * ((1 - quartic_share) * inside + quartic_share * inside**2)
numerical["gap bowing"] = lowest_gap(bowed) / base - 1
first_order["gap bowing"] = -quartic_share * (0.5 - 6 * ratio2)

sheet_au = sheet_density * 1e4 * (1e-9 / NM)**2
density = np.exp(-(grid / length)**2) / (length * np.sqrt(np.pi))
distance = np.abs(grid[:, None] - grid[None, :])
hartree = (-2 * np.pi * sheet_au / permittivity
           * distance.dot(density) * (grid[1] - grid[0]))
numerical["residual charge"] = lowest_gap(cut_parabola + hartree) / base - 1
first_order["residual charge"] = (-np.sqrt(2 * np.pi) * sheet_au * length
                                  / (permittivity * omega))
for name in numerical:
    # The next perturbation order is up to about a tenth of the first.
    assert abs(numerical[name] / first_order[name] - 1) < 0.15, name

always_present = numerical["mass grading"] + numerical["nonparabolic band"]
corrected = offset / (1 + always_present)**2
populations = {t: np.exp(-spacing * const.e / (const.k * t))
               for t in (10, 300)}

print(f"L = {width:.1f} +- {width_err:.1f} nm")
print(f"m = {mass:.3f} +- {mass_err:.3f} electron masses")
print(f"gap step dEg = {gap_step:.3f} eV")
print(f"posed electron spacing = {spacing:.4f} eV")
print(f"Qc from formula = {offset:.4f}")
print(f"Qc from numerical spectrum = {offset_numerical:.4f}")
print(f"conduction-band step Qc dEg = {edge_energy:.4f} eV")
print(f"Qc if L is misread as half-width = "
      f"{infer_offset(spacing, gap_step, 2 * width, mass):.3f}")
print(f"numerical spacing, levels 0-1 = {gaps[0]:.6f} eV")
print(f"numerical spacing, levels 1-2 = {gaps[1]:.6f} eV")
print(f"numerical spacing, levels 6-7 = {gaps[6]:.6f} eV")
print(f"mesh 0.10 to 0.05 nm: spacing shift = {mesh_shift:.1e} eV")
print(f"half-box 60 to 80 nm: spacing shift = {box_shift:.1e} eV")
for name, value in zip(("spacing", "dEg", "L", "m"), exponents):
    print(f"numerical exponent of Qc in {name} = {value:.4f}")
print(f"relative width error = {100 * rel_width:.2f} %")
print(f"relative mass error = {100 * rel_mass:.2f} %")
print(f"Qc error from width = {width_part:.4f}")
print(f"Qc error from mass = {mass_part:.4f}")
for corr in errors:
    print(f"r = {corr:+.1f}: Qc error = {errors[corr]:.4f}, "
          f"sampled = {sampled[corr]:.4f}")
print(f"relative Qc error at r = 0: {100 * errors[0.0] / offset:.2f} %")
print(f"width accuracy for Qc +- 0.01 = {needed_width:.3f} nm "
      f"= {10 * needed_width:.2f} angstrom")
print(f"oscillator length l = {length / NM:.3f} nm")
print(f"Al fraction at edge = {al_edge:.2f}")
print(f"mass slope = {mass_slope:.3f} electron masses per Al fraction")
print(f"nonparabolicity a = {nonparabolicity:.2f} 1/eV")
print(f"quartic share s = {quartic_share:.2f}")
print(f"residual density = {sheet_density:.1e} cm^-2")
print(f"relative permittivity = {permittivity:.1f}")
for name in numerical:
    bias = offset * ((1 + numerical[name])**2 - 1)
    print(f"{name}: spacing {100 * numerical[name]:+.2f} %, "
          f"first order {100 * first_order[name]:+.2f} %")
    print(f"{name}: bias of Qc from level spacing = {bias:+.4f}")
print(f"edge cut-off: relative spacing change = {cut_change:.1e}")
print(f"field {field:.2f} MV/cm, constant mass: relative change = {field_change:.1e}")
print(f"Qc corrected for mass grading and band = {corrected:.3f}")
for temperature, value in populations.items():
    print(f"level 1 / level 0 population, dilute limit, at {temperature} K = {value:.2e}")
print("done: every assertion held")
```

Running it gives:

```
L = 50.0 +- 1.5 nm
m = 0.067 +- 0.002 electron masses
gap step dEg = 0.370 eV
posed electron spacing = 0.0295 eV
Qc from formula = 0.6463
Qc from numerical spectrum = 0.6463
conduction-band step Qc dEg = 0.2391 eV
Qc if L is misread as half-width = 2.585
numerical spacing, levels 0-1 = 0.029500 eV
numerical spacing, levels 1-2 = 0.029499 eV
numerical spacing, levels 6-7 = 0.028081 eV
mesh 0.10 to 0.05 nm: spacing shift = 7.2e-07 eV
half-box 60 to 80 nm: spacing shift = 2.2e-14 eV
numerical exponent of Qc in spacing = 2.0000
numerical exponent of Qc in dEg = -1.0000
numerical exponent of Qc in L = 2.0000
numerical exponent of Qc in m = 1.0000
relative width error = 3.00 %
relative mass error = 2.99 %
Qc error from width = 0.0388
Qc error from mass = 0.0193
r = +0.0: Qc error = 0.0433, sampled = 0.0433
r = +0.5: Qc error = 0.0512, sampled = 0.0512
r = -0.5: Qc error = 0.0336, sampled = 0.0335
relative Qc error at r = 0: 6.70 %
width accuracy for Qc +- 0.01 = 0.387 nm = 3.87 angstrom
oscillator length l = 6.209 nm
Al fraction at edge = 0.30
mass slope = 0.083 electron masses per Al fraction
nonparabolicity a = 0.60 1/eV
quartic share s = 0.10
residual density = 1.0e+10 cm^-2
relative permittivity = 13.0
mass grading: spacing -1.04 %, first order -1.15 %
mass grading: bias of Qc from level spacing = -0.0134
nonparabolic band: spacing -1.28 %, first order -1.33 %
nonparabolic band: bias of Qc from level spacing = -0.0164
gap bowing: spacing -4.12 %, first order -4.07 %
gap bowing: bias of Qc from level spacing = -0.0522
residual charge: spacing -0.59 %, first order -0.58 %
residual charge: bias of Qc from level spacing = -0.0075
edge cut-off: relative spacing change = -2.4e-07
field 0.01 MV/cm, constant mass: relative change = -4.1e-07
Qc corrected for mass grading and band = 0.677
level 1 / level 0 population, dilute limit, at 10 K = 1.36e-15
level 1 / level 0 population, dilute limit, at 300 K = 3.19e-01
done: every assertion held
```
